# Sequential tunnelling in a weakly coupled superlattice: one drift velocity from two routes

## The claim and its conventions

**Student:** I have a semiconductor superlattice with miniband width $\Delta=$ 1 meV and level broadening $\Gamma=$ 8 meV at 300 K. The broadening exceeds the miniband width. Which drift velocity should I use: miniband conduction, hopping between Stark states, or tunnelling from well to well?

**Lecturer:** Start with tunnelling from well to well. I claim that to second order in the coupling $T_1=\Delta/4$,

$$v=\frac{2T_1^2d}{\hbar}\,\frac{eFd}{kT}\,\frac{\Gamma}{(eFd)^2+\Gamma^2},$$

for nondegenerate carriers, to leading order in $eFd/kT$ and $\Gamma/kT$. Miniband conduction gives the same formula when $\Delta\ll kT$, and Stark hopping gives its limit for $eFd\gg\Gamma$.

**Student:** Fix the symbols first. Factors of two hide in widths and signs.

**Lecturer:** The wells are numbered by $m$ and have period $d$. Each has one level, with in-plane energy $E_k\ge 0$ above it. Here $e>0$, and the force on a carrier is $eF$ towards larger $m$, so the level of well $m$ lies at $-m\,eFd$. Neighbouring wells are coupled by a matrix element $-T_1$ with $T_1>0$, which conserves the in-plane wave vector $k$. Without a field the Bloch energies are $-2T_1\cos qd$. They span $4T_1$, hence $T_1=\Delta/4$.

The broadening $\Gamma$ is the full width at half maximum of the spectral line in one well. If the occupation of a state $k$ decays as $e^{-t/\tau}$, its amplitude decays as $e^{-t/2\tau}$. The line is then a Lorentzian of half width $\hbar/2\tau$, so $\Gamma=\hbar/\tau$.

## First derivation: golden rule between disordered wells

**Student:** A broadened level has no sharp energy. How can you apply the golden rule to it?

**Lecturer:** By applying it to states that are sharp. Let $|\alpha\rangle$ be the eigenstates of well $m$ including its own static disorder, and $|\beta\rangle$ those of well $m+1$. The perturbation is the coupling alone, with matrix element

$$\langle\beta|H_T|\alpha\rangle=-T_1\sum_k\langle\beta|k\rangle\langle k|\alpha\rangle .$$

The forward flow carries the factor $f_m(1-f_{m+1})$ and the backward flow $f_{m+1}(1-f_m)$. Their difference is $f_m-f_{m+1}$, so the blocking factors cancel. The net number of carriers crossing per unit time is

$$\Phi=\frac{2\pi T_1^2}{\hbar}\sum_{\alpha\beta}\Big|\sum_k\langle\beta|k\rangle\langle k|\alpha\rangle\Big|^2\delta(E_\alpha-E_\beta)\,\big[f_m(E_\alpha)-f_{m+1}(E_\alpha)\big].$$

**Student:** You have moved the difficulty into the squared overlap. I do not know those eigenstates.

**Lecturer:** Their average spectral density is enough. Define

$$\rho^{m}_{kk'}(E)=\sum_\alpha\langle k|\alpha\rangle\langle\alpha|k'\rangle\,\delta(E-E_\alpha).$$

Writing out the square turns the double sum into

$$\Phi=\frac{2\pi T_1^2}{\hbar}\int dE\,\sum_{kk'}\rho^{m}_{kk'}(E)\,\rho^{m+1}_{k'k}(E)\,\big[f_m(E)-f_{m+1}(E)\big].$$

Now average over disorder. I assume that the disorder in different wells is uncorrelated, so the average of the product is the product of the averages. I also assume that it is statistically uniform in the plane, so each average is diagonal in $k$. With a Lorentzian line,

$$\overline{\rho^{m}_{kk'}}=\delta_{kk'}L(E-E_k),\qquad L(x)=\frac1\pi\,\frac{\Gamma/2}{x^2+\Gamma^2/4},$$

where $E$ is counted from the level of well $m$. The line of well $m+1$ is centred lower by $eFd$, which makes it $L(E+eFd-E_k)$.

**Student:** And the occupations? Two wells in equilibrium with each other would carry no current.

**Lecturer:** They are not in equilibrium with each other. Each well is thermal within itself, and the wells hold equal densities. Equal density means that the occupation is the same function of energy above the local level:

$$f_{m+1}(E)=f_m(E+eFd).$$

For nondegenerate carriers $f_m(E)\propto e^{-E/kT}$. With $x=E-E_k$ the difference becomes

$$f_m(E)-f_m(E+eFd)=f_m(E_k)\,e^{-x/kT}\left(1-e^{-eFd/kT}\right).$$

**Student:** Here I object. For $x\to-\infty$ the factor $e^{-x/kT}$ grows exponentially, while the two Lorentzians fall as a power. Your integral diverges.

**Lecturer:** It does if the Lorentzian is taken literally at all energies. The leading-order statement therefore needs an order of limits. Cut both lines off at a distance $C\Gamma$ from their centres. Keep $C$ and $eFd/\Gamma$ fixed and let $\Gamma/kT\to0$. Inside the cut $|x|\le C\Gamma$, so $e^{-x/kT}\to1$, and $1-e^{-eFd/kT}$ tends to $eFd/kT$. After that let $C\to\infty$. What remains is a convergent overlap:

$$\Phi=\frac{2\pi T_1^2}{\hbar}\,\frac{eFd}{kT}\sum_kf_m(E_k)\int_{-\infty}^{\infty}dx\,L(x)\,L(x+eFd).$$

**Student:** Does the overlap have width $\Gamma/2$, like its factors, or $\Gamma$?

**Lecturer:** $\Gamma$. The Fourier transform of $L$ is $e^{-\Gamma|s|/2}$. Since $L$ is even, the overlap is a convolution, and its transform is the product $e^{-\Gamma|s|}$. That belongs to a Lorentzian of half width $\Gamma$:

$$\int_{-\infty}^{\infty}dx\,L(x)\,L(x+eFd)=\frac1\pi\,\frac{\Gamma}{(eFd)^2+\Gamma^2}.$$

In the same limit the number of carriers in a well is $N=\sum_kf_m(E_k)$, because each line integrates to one. The spin sum multiplies $\Phi$ and $N$ alike. A flow $\Phi$ through every barrier, with $N$ carriers per period, means a drift velocity $v=\Phi d/N$. Hence

$$v=\frac{2T_1^2d}{\hbar}\,\frac{eFd}{kT}\,\frac{\Gamma}{(eFd)^2+\Gamma^2}.$$

The $2\pi$ of the golden rule and the $1/\pi$ of the overlap leave the factor 2.

## Second derivation: coherence between neighbouring wells

**Student:** Everything there rested on occupation differences and overlapping lines. Can you get the result without either?

**Lecturer:** Yes, from a density matrix. Let $M=\sum_m m|m\rangle\langle m|$ and $S=\sum_m|m+1\rangle\langle m|$. The motion along the superlattice has the Hamiltonian

$$H=H_0-eFd\,M,\qquad H_0=-T_1(S+S^\dagger).$$

The in-plane energy adds to $H$, so its thermal factor separates, and I keep the density matrix $\rho$ of the motion along the axis. Scattering enters through one relaxation time:

$$\frac{d\rho}{dt}=-\frac{i}{\hbar}[H,\rho]-\frac{\rho-\rho^{0}}{\tau},\qquad \rho^{0}\propto e^{-H_0/kT}.$$

**Student:** Why is $H_0$ in the exponent rather than $H$? The field is on.

**Lecturer:** Including $-eFd\,M$ would pile the carriers up at large $m$. The premise is a uniform density, and scattering restores the thermal state of the field-free chain at that density. The state is then unchanged by a shift of one period, so the elements depend on the distance between wells alone: $\langle m|\rho|m+l\rangle=\rho_l$. I normalise $\rho_0=\rho^0_0=1$, one carrier per well.

**Student:** You still have to deal with the commutator with $H_0$. In an infinite chain it couples every element to its neighbours.

**Lecturer:** For a shift-invariant $\rho$ those terms cancel. Both $\rho$ and $H_0$ are sums of powers of $S$ and $S^\dagger$, and $SS^\dagger=S^\dagger S=1$ on an infinite chain, so they commute. The field part gives $[M,\rho]_{m,m+l}=-l\rho_l$. Therefore

$$\frac{d\rho_l}{dt}=-\frac{i\,l\,eFd}{\hbar}\,\rho_l-\frac{\rho_l-\rho_l^0}{\tau}.$$

In the steady state, with $\theta=eFd\,\tau/\hbar=eFd/\Gamma$,

$$\rho_1=\frac{\rho_1^0}{1+i\theta}=\rho_1^0\,\frac{1-i\theta}{1+\theta^2}.$$

**Student:** Where is the current? A matrix element between two wells is not a velocity.

**Lecturer:** The velocity operator is $(i/\hbar)[H,dM]$. The commutator $[S+S^\dagger,M]=S^\dagger-S$ gives

$$\hat v=\frac{iT_1d}{\hbar}\,(S-S^\dagger).$$

Per carrier, the mean of $S$ is $\rho_1$ and the mean of $S^\dagger$ is $\rho_1^*$. So

$$v=\frac{iT_1d}{\hbar}(\rho_1-\rho_1^*)=-\frac{2T_1d}{\hbar}\,\mathrm{Im}\,\rho_1=\frac{2T_1d}{\hbar}\,\rho_1^0\,\frac{\theta}{1+\theta^2}.$$

The sign is right: carriers drift along the force.

**Student:** This has one power of $T_1$. You promised two.

**Lecturer:** The second sits in the thermal coherence $\rho_1^0$. Expand the exponential:

$$e^{-H_0/kT}=1+\frac{T_1}{kT}(S+S^\dagger)+\dots$$

The diagonal element is 1 up to second order in $T_1/kT$, and the element between neighbours is $T_1/kT$ to first order. So $\rho_1^0=T_1/kT$. Insert it together with $\theta/(1+\theta^2)=eFd\,\Gamma/[(eFd)^2+\Gamma^2]$:

$$v=\frac{2T_1^2d}{\hbar\,kT}\,\frac{eFd\,\Gamma}{(eFd)^2+\Gamma^2}.$$

This is the first result, now without a product of spectral lines and without a golden rule.

## Where miniband conduction meets the formula

**Student:** Now show me Esaki and Tsu. With $\Gamma=8\Delta$ I would not dare to write a Boltzmann equation for Bloch electrons.

**Lecturer:** A wave-packet derivation of that equation presupposes resolved Bloch states. The relaxation-time density matrix leads to it without that premise. Define the Bloch occupation $f(q)=\sum_l\rho_l\,e^{ilqd}$, multiply the steady equation for $\rho_l$ by $e^{ilqd}$, and sum. The factor $il\,d$ becomes a derivative with respect to $q$:

$$\frac{eF}{\hbar}\frac{\partial f}{\partial q}=\frac{f^0-f}{\tau},\qquad f^0(q)\propto\exp\!\left(\frac{2T_1}{kT}\cos qd\right).$$

By the Esaki–Tsu velocity I mean the mean group velocity from this equation with the thermal $f^0$. The group velocity is $(2T_1d/\hbar)\sin qd$, and the mean of $\sin qd$ is $-\mathrm{Im}\,\rho_1$, so the velocity is the one just found. Without expanding in $T_1/kT$, the thermal coherence is the mean of $\cos qd$ over $f^0$, a ratio of modified Bessel functions:

$$v_{\rm ET}=\frac{\Delta d}{2\hbar}\,\frac{I_1(\Delta/2kT)}{I_0(\Delta/2kT)}\,\frac{eFd\,\Gamma}{(eFd)^2+\Gamma^2}.$$

For $\Delta\ll kT$ the Bessel ratio tends to $\Delta/4kT=T_1/kT$, and the formula from sequential tunnelling returns.

**Student:** How small is the difference in my case?

**Lecturer:** Here $\Delta/2kT=$ 0.019, and replacing the Bessel ratio by its leading term changes $v$ by a relative amount of 4.7 × 10⁻⁵.

## Where Stark hopping meets the formula

**Student:** Hopping looks different altogether. There scattering drives the current, while in miniband conduction at low field, $eFd\ll\Gamma$, it limits the current.

**Lecturer:** Both dependences are in the formula. For $eFd\ll\Gamma$ it is proportional to $1/\Gamma$, and for $eFd\gg\Gamma$ to $\Gamma$. Let me derive the second case from its own picture.

When $eFd\gg\Gamma$, use the eigenstates of $H$, the Stark states. The state centred on well $\nu$ has amplitudes $\mp T_1/eFd$ on wells $\nu\pm1$, to first order in $T_1$. Take elastic short-range scatterers within the wells, uncorrelated between wells, and a parabolic in-plane band with constant density of states. The total scattering rate in an isolated well is then $\Gamma/\hbar$.

Between neighbouring Stark states the rate is reduced by the overlap of their probabilities:

$$\sum_m|c_m^{\nu}|^2\,|c_m^{\nu+1}|^2=2\left(\frac{T_1}{eFd}\right)^2 .$$

One term comes from well $\nu$ and one from well $\nu+1$. Jumps across two periods have an overlap of fourth order in $T_1$ and drop out.

**Student:** Elastic scattering goes both ways. Why is there a net flow?

**Lecturer:** A downhill jump turns $eFd$ into in-plane energy, which any carrier can do. An uphill jump needs an in-plane energy of at least $eFd$, and a fraction $e^{-eFd/kT}$ of thermal carriers in a constant density of states has it. The net velocity is

$$v_{\rm hop}=\frac{2T_1^2\,\Gamma\,d}{\hbar\,(eFd)^2}\left(1-e^{-eFd/kT}\right)\;\to\;\frac{2T_1^2\,\Gamma\,d}{\hbar\,kT\,eFd}\qquad(eFd\ll kT).$$

Dropping $\Gamma^2$ against $(eFd)^2$ in the denominator of the tunnelling formula gives the same expression.

## Numbers for the setting

**Student:** Then put in my values.

**Lecturer:** You have given no period, so I use an assumed $d=$ 10 nm. The velocities below belong to that model. The energies are $T_1=$ 0.250 meV and $kT=$ 25.9 meV, and $\tau=\hbar/\Gamma=$ 82.3 fs.

The factor $\theta/(1+\theta^2)$ is largest at $\theta=1$, where it equals $1/2$. The velocity therefore peaks at $eFd=\Gamma$, which is a field of 8000 V/cm, with

$$v_{\max}=\frac{T_1^2d}{\hbar\,kT}.$$

The broadening has dropped out of the peak height. It sets the field at which the peak occurs. The value is 36.7 m/s. For $eFd\ll\Gamma$ the mobility is $v/F=2T_1^2ed^2/(\hbar\,kT\,\Gamma)=$ 0.918 cm²/(V s).

| $eFd$ | $eFd$ (meV) | tunnelling formula (m/s) | Esaki–Tsu (m/s) | hopping limit (m/s) |
|---|---|---|---|---|
| $\Gamma/2$ | 4.00 | 29.4 | 29.4 | 147 |
| $\Gamma$ | 8.00 | 36.7 | 36.7 | 73.5 |
| $2\Gamma$ | 16.0 | 29.4 | 29.4 | 36.7 |

**Student:** The last column disagrees badly at the top and still disagrees at the bottom. So much for overlap.

**Lecturer:** The ratio of the hopping limit to the tunnelling formula is $1+(\Gamma/eFd)^2$. That is 5 in the first row, 2 in the second and $5/4$ in the third. Agreement requires $eFd\gg\Gamma$.

**Student:** Then I raise the field further.

**Lecturer:** The last column also used $eFd\ll kT$. The two conditions together read $\Gamma\ll eFd\ll kT$, and here $kT/\Gamma=$ 3.23. That ratio is all the room there is between the two ends. In the third row $eFd/kT=$ 0.619, and the thermal factor $1-e^{-eFd/kT}$ is already 0.746 times its linear value. For your parameters the hopping equality is therefore a statement about the limiting formula, while the equality with Esaki–Tsu holds at every field in the table to the relative difference quoted above.

## What each route assumes

**Student:** If both routes end at the same formula, do they rest on the same premises?

**Lecturer:** They share some: one level per well, coupling between neighbours that conserves $k$, a uniform field, equal densities in all wells, and nondegenerate carriers at temperature $T$. The rest differs.

**The golden-rule route** assumes:

- The coupling is treated to second order, and each well stays thermal within itself while carriers tunnel.
- The disorder is static, statistically uniform in the plane, and uncorrelated between wells.
- The line is Lorentzian with one $\Gamma$ for all $k$, cut off as described.
- $eFd$ and $\Gamma$ are small against $kT$, with the limit taken at a fixed cut-off in units of $\Gamma$.

**The density-matrix route** assumes:

- One time $\tau$ governs the relaxation of every element of $\rho$.
- The relaxation leads to the thermal state of the coupled chain without field, at the given density.
- $T_1\ll kT$, used to expand the thermal coherence.

**Student:** The second list has no condition on $eFd/kT$ or $\Gamma/kT$. Is that route the stronger one?

**Lecturer:** Within its model it needs fewer small ratios. It pays with the assumed target state. If scattering led to a state without coherence between wells, then $\rho_1^0=0$ and the velocity would vanish at every field. In the first route the thermal drive came from the occupation difference between two wells. In the second it comes from the thermal coherence between them.

**Student:** So the ratio $\Gamma/\Delta$, which worried me at the start, appears in neither list?

**Lecturer:** Neither derivation used a condition on it by name. The first expands in $T_1$ while $\Gamma$ is kept in the lines, and here $T_1/\Gamma=$ 0.0312. The second solves its equation for any ratio of $\Gamma$ to $\Delta$. That is why a formula written for miniband transport and one written for tunnelling between separate wells can be the same function of field.